\section{Slonczewski torque in a magnetic tunnel junction}

\subsection{Geometry, signs and the quantity sought}

Two ferromagnetic electrodes, left ($L$) and right ($R$), are separated by a nonmagnetic tunnel barrier. The unit vector $\mathbf n_i$ points along the majority-spin angular momentum of electrode $i$, and $\theta$ is the angle between $\mathbf n_L$ and $\mathbf n_R$, with $0<\theta<\pi$. The label $\sigma=\pm$ denotes spin along $\pm\mathbf n_L$ in the left electrode, and $\tau=\pm$ denotes spin along $\pm\mathbf n_R$ in the right one.

The elementary charge $e$ is positive, and the voltage $V$ is defined by $\mu_L-\mu_R=eV$. The current $I$ is $e$ times the net number of electrons passing from left to right per unit time, so $V>0$ gives $I>0$. The vector $\mathbf Q$ is the spin angular momentum carried through the barrier from left to right per unit time. It has the dimension of a torque.

The exchange field in the right electrode lies along $\mathbf n_R$. It therefore exchanges with the electrons only angular momentum perpendicular to $\mathbf n_R$. Deep inside the right electrode the spin current is taken to be parallel to $\mathbf n_R$, because the transverse parts carried by different electron states have dephased. In the steady state, the spin that enters through the barrier and does not leave deep in the electrode is delivered to the magnetization. The torque on the right magnetization is thus
\begin{equation}
\mathbf T=\mathbf Q-\mathbf n_R(\mathbf n_R\cdot\mathbf Q).
\label{eq:torque}
\end{equation}

The in-plane direction perpendicular to $\mathbf n_R$ is
\begin{equation}
\mathbf e=\frac{\mathbf n_L-\mathbf n_R\cos\theta}{\sin\theta}.
\label{eq:e}
\end{equation}
The in-plane torque is $T_\parallel=\mathbf e\cdot\mathbf T$. Since $\mathbf e\cdot\mathbf n_R=0$,
\begin{equation}
T_\parallel=\mathbf e\cdot\mathbf Q
=\frac{\mathbf n_L\cdot\mathbf Q-\cos\theta\;\mathbf n_R\cdot\mathbf Q}{\sin\theta}.
\label{eq:inplane}
\end{equation}
A positive $T_\parallel$ turns $\mathbf n_R$ towards $\mathbf n_L$.

Let $Q(0)$ and $Q(\pi)$ be the values of $\mathbf n_R\cdot\mathbf Q$ in the parallel and antiparallel states. Both are resolved along the axis of the right electrode. The result to be derived is
\begin{equation}
T_\parallel(\theta)=\frac{Q(0)-Q(\pi)}{2}\,\sin\theta ,
\label{eq:result}
\end{equation}
together with its low-bias form
\begin{equation}
T_\parallel=\frac{\hbar}{2e}P_LG_0V\sin\theta
=\frac{\hbar I}{2e}\,\frac{P_L\sin\theta}{1+P_LP_R\cos\theta}.
\label{eq:lowbias}
\end{equation}
Here $P_i$ is the spin polarization of electrode $i$ for tunnelling, and $G_0$ is the conductance at $\theta=\pi/2$. If both collinear spin currents were resolved along $\mathbf n_L$ instead, the antiparallel one would change sign and the difference in \eqref{eq:result} would become a sum.

\subsection{First derivation: counting tunnelling events}

This route finds the projections of $\mathbf Q$ on the two magnetic axes by counting electrons. Geometry then supplies the transverse component.

Let $M^{\sigma\tau}_{kq}$ be the orbital matrix element between a left state $k$ of spin $\sigma$ and a right state $q$ of spin $\tau$. Fermi's golden rule gives the forward rate a factor $f_L(1-f_R)$ and the backward rate a factor $f_R(1-f_L)$. Their difference is $f_L-f_R$. Apart from the spin overlap, the net current in channel $\sigma\tau$ is
\begin{equation}
I_{\sigma\tau}(V)=\frac{2\pi e}{\hbar}\sum_{k,q}
|M^{\sigma\tau}_{kq}|^2\,[f_L(E_{k\sigma})-f_R(E_{q\tau})]\,
\delta(E_{k\sigma}-E_{q\tau}).
\label{eq:golden}
\end{equation}

The barrier conserves spin, so the full matrix element also contains the overlap of the two spinors. Its square is $\cos^2(\theta/2)$ for $\sigma=\tau$ and $\sin^2(\theta/2)$ for $\sigma\ne\tau$. The charge current is therefore
\begin{equation}
I(\theta)=(I_{++}+I_{--})\cos^2\frac{\theta}{2}
+(I_{+-}+I_{-+})\sin^2\frac{\theta}{2}.
\label{eq:charge}
\end{equation}

Each electron leaving the left electrode from state $\sigma$ removes $\sigma\hbar/2$ of angular momentum along $\mathbf n_L$. The Hamiltonian of the left electrode conserves this component, so its loss rate equals the flux $\mathbf n_L\cdot\mathbf Q$ through the barrier:
\begin{equation}
\mathbf n_L\cdot\mathbf Q=\frac{\hbar}{2e}\left[
(I_{++}-I_{--})\cos^2\frac{\theta}{2}
+(I_{+-}-I_{-+})\sin^2\frac{\theta}{2}\right].
\label{eq:QL}
\end{equation}
In the same way, each electron arriving in state $\tau$ adds $\tau\hbar/2$ along $\mathbf n_R$. The mixed channels then enter with the opposite sign:
\begin{equation}
\mathbf n_R\cdot\mathbf Q=\frac{\hbar}{2e}\left[
(I_{++}-I_{--})\cos^2\frac{\theta}{2}
-(I_{+-}-I_{-+})\sin^2\frac{\theta}{2}\right].
\label{eq:QR}
\end{equation}

These projections are inserted into \eqref{eq:inplane}. The coefficient of $I_{++}-I_{--}$ in the numerator contains
\begin{equation}
\cos^2\frac{\theta}{2}\,(1-\cos\theta)=\tfrac12\sin^2\theta ,
\end{equation}
and that of $I_{+-}-I_{-+}$ contains
\begin{equation}
\sin^2\frac{\theta}{2}\,(1+\cos\theta)=\tfrac12\sin^2\theta .
\end{equation}
Division by $\sin\theta$ leaves
\begin{equation}
T_\parallel=\frac{\hbar}{4e}
\left(I_{++}-I_{--}+I_{+-}-I_{-+}\right)\sin\theta .
\label{eq:channels}
\end{equation}

The collinear limits of \eqref{eq:QR} are
\begin{equation}
Q(0)=\frac{\hbar}{2e}(I_{++}-I_{--}),\qquad
Q(\pi)=-\frac{\hbar}{2e}(I_{+-}-I_{-+}).
\label{eq:collinear}
\end{equation}
Half their difference is the coefficient of $\sin\theta$ in \eqref{eq:channels}, which proves \eqref{eq:result}. No expansion in $V$ has been made.

At low bias $I_{\sigma\tau}=G_{\sigma\tau}V$. Let each channel conductance be the product of a left factor $l_\sigma$ and a right factor $r_\tau$. With $P_L=(l_+-l_-)/(l_++l_-)$ and the corresponding definition of $P_R$,
\begin{equation}
G_{\sigma\tau}=\frac{G_0}{2}(1+\sigma P_L)(1+\tau P_R),\qquad
G_0=\tfrac12(l_++l_-)(r_++r_-).
\label{eq:factor}
\end{equation}
Substitution in \eqref{eq:charge} gives
\begin{equation}
I=G_0V(1+P_LP_R\cos\theta),
\label{eq:Itheta}
\end{equation}
so $G_0$ is indeed the conductance at $\theta=\pi/2$. The sum over $\tau$ removes $P_R$ from the torque:
\begin{equation}
G_{++}+G_{+-}-G_{-+}-G_{--}=2G_0P_L .
\end{equation}
With \eqref{eq:channels} this yields the first form in \eqref{eq:lowbias}. Eliminating $V$ with \eqref{eq:Itheta} yields the second.

\subsection{Second derivation: nonequilibrium Green functions}

This route computes the vector $\mathbf Q$ directly from a quantum-mechanical current operator, without counting events or assigning transition probabilities.

Let $c_L$ and $c_R$ be two-component spinor operators for the orbitals on either side of the barrier, coupled by a real amplitude $t$:
\begin{equation}
H_T=t\,(c_L^\dagger c_R+c_R^\dagger c_L).
\end{equation}
The spin of the right electrode is $\mathbf S_R=(\hbar/2)\sum_j c_j^\dagger\boldsymbol\sigma c_j$, summed over its orbitals. Its rate of change due to $H_T$ is the spin-current operator
\begin{equation}
\hat{\mathbf Q}=\frac{i}{\hbar}[H_T,\mathbf S_R]
=\frac{it}{2}\left(c_L^\dagger\boldsymbol\sigma c_R
-c_R^\dagger\boldsymbol\sigma c_L\right).
\label{eq:operator}
\end{equation}

The lesser function is defined by $G^<_{RL,ab}(t_1,t_2)=(i/\hbar)\langle c^\dagger_{Lb}(t_2)c_{Ra}(t_1)\rangle$, and its Fourier transform uses the factor $e^{iE(t_1-t_2)/\hbar}$. At equal times,
\begin{equation}
\langle c_L^\dagger\boldsymbol\sigma c_R\rangle
=-i\int\frac{dE}{2\pi}\,\mathrm{Tr}\,[\boldsymbol\sigma G^<_{RL}(E)].
\end{equation}
The second term of \eqref{eq:operator} is the Hermitian conjugate of the first inside the bracket, hence
\begin{equation}
\mathbf Q=t\int\frac{dE}{2\pi}\,\mathrm{Re}\,
\mathrm{Tr}\,[\boldsymbol\sigma G^<_{RL}(E)].
\label{eq:Qless}
\end{equation}
The same steps with the electron number in place of the spin give
\begin{equation}
I=\frac{2et}{\hbar}\int\frac{dE}{2\pi}\,\mathrm{Re}\,
\mathrm{Tr}\,G^<_{RL}(E).
\label{eq:Iless}
\end{equation}

Dyson's equation reads $G_{RL}=g_R\,t\,G_{LL}$, where $g_i$ belongs to the uncoupled electrode $i$. Langreth's rule for the lesser part of a product, followed by $G_{LL}\to g_L$ at lowest order in $t$, gives
\begin{equation}
G^<_{RL}=t\left(g_R^r g_L^<+g_R^< g_L^a\right).
\label{eq:langreth}
\end{equation}
Each uncoupled electrode is in equilibrium, so
\begin{equation}
g_i^{r}=\lambda_i- i\pi\rho_i,\qquad
g_i^{a}=\lambda_i+ i\pi\rho_i,\qquad
g_i^<=2\pi i f_i\rho_i .
\label{eq:gi}
\end{equation}
The Hermitian $2\times2$ matrices $\lambda_i$ and $\rho_i$ are combinations of the unit matrix and $\mathbf n_i\cdot\boldsymbol\sigma$. In particular, the density-of-states matrix is
\begin{equation}
\rho_i(E)=\bar\rho_i(E)\,[1+P_i(E)\,\mathbf n_i\cdot\boldsymbol\sigma].
\label{eq:rho}
\end{equation}

Inserting \eqref{eq:langreth} and \eqref{eq:gi} into \eqref{eq:Qless} gives
\begin{equation}
\begin{aligned}
\mathbf Q=t^2\int dE\,\Big\{&\pi(f_L-f_R)\,
\mathrm{Re}\,\mathrm{Tr}\,[\boldsymbol\sigma\rho_R\rho_L]\\
&-f_L\,\mathrm{Im}\,\mathrm{Tr}\,[\boldsymbol\sigma\lambda_R\rho_L]
-f_R\,\mathrm{Im}\,\mathrm{Tr}\,[\boldsymbol\sigma\rho_R\lambda_L]\Big\}.
\end{aligned}
\label{eq:Qfull}
\end{equation}
The algebra of the Pauli matrices yields
\begin{equation}
\mathrm{Tr}\,[\boldsymbol\sigma\rho_R\rho_L]
=2\bar\rho_R\bar\rho_L\left(P_L\mathbf n_L+P_R\mathbf n_R
+iP_LP_R\,\mathbf n_R\times\mathbf n_L\right).
\label{eq:trace}
\end{equation}
The traces with $\lambda_i$ have the same structure, so their imaginary parts lie along $\mathbf n_R\times\mathbf n_L$. They form the out-of-plane torque and drop out of $\mathbf e\cdot\mathbf Q$. The in-plane spin current is
\begin{equation}
\mathbf Q_\parallel=2\pi t^2\int dE\,(f_L-f_R)\,
\bar\rho_L\bar\rho_R\,(P_L\mathbf n_L+P_R\mathbf n_R).
\label{eq:Qpar}
\end{equation}

Since $\mathbf e\cdot\mathbf n_L=\sin\theta$ and $\mathbf e\cdot\mathbf n_R=0$,
\begin{equation}
T_\parallel=2\pi t^2\sin\theta\int dE\,(f_L-f_R)\,
\bar\rho_L\bar\rho_R P_L .
\label{eq:Tnegf}
\end{equation}
The projection of \eqref{eq:Qpar} on $\mathbf n_R$ contains $P_R+P_L$ at $\theta=0$ and $P_R-P_L$ at $\theta=\pi$. Half the difference isolates $P_L$ under the integral, and \eqref{eq:result} follows again.

The charge current \eqref{eq:Iless} becomes, by the same substitutions,
\begin{equation}
I=\frac{4\pi e t^2}{\hbar}\int dE\,(f_L-f_R)\,
\bar\rho_L\bar\rho_R\,(1+P_LP_R\cos\theta).
\label{eq:Inegf}
\end{equation}
At low bias let $\bar\rho_i$ and $P_i$ be constant over the energies where $f_L$ and $f_R$ differ. The integral of $f_L-f_R$ is $eV$. Equation \eqref{eq:Inegf} then reproduces \eqref{eq:Itheta} with
\begin{equation}
G_0=\frac{4\pi e^2t^2}{\hbar}\,\bar\rho_L\bar\rho_R ,
\end{equation}
and \eqref{eq:Tnegf} becomes $T_\parallel=(\hbar/2e)P_LG_0V\sin\theta$. Division by \eqref{eq:Itheta} gives the fixed-current form in \eqref{eq:lowbias}.

\subsection{What each route assumes}

Both routes take static magnetizations, a spin-conserving barrier, lowest-order tunnelling, electrode occupations that do not depend on spin, and absorption of the transverse spin current in the right electrode.

The counting route further assumes that each electrode conserves spin along its own axis and that the channel currents $I_{\sigma\tau}(V)$ do not depend on $\theta$. It admits many orbital states and matrix elements that differ between spin channels. Relation \eqref{eq:result} needs no factorization; the low-bias form \eqref{eq:lowbias} is derived from the product form \eqref{eq:factor}. The out-of-plane torque remains undetermined, because that component of $\mathbf Q$ is orthogonal to both counting axes.

The Green-function route assumes noninteracting electrodes coupled through one orbital on each side by a spin-independent amplitude. Its electrode Green functions are diagonal in spin along $\mathbf n_i$. Factorization then follows from the product $\rho_R\rho_L$ and is no separate premise. The low-bias form is derived here for densities and polarizations that are constant over the energies where $f_L$ and $f_R$ differ. This route also yields the out-of-plane component, through the last two terms of \eqref{eq:Qfull}.

\subsection{A CoFeB/MgO/CoFeB junction}

Consider a CoFeB/MgO/CoFeB junction with a given tunnelling magnetoresistance of 150\,\%, defined as $\mathrm{TMR}=(G_P-G_{AP})/G_{AP}$. Here $G_P$ and $G_{AP}$ are the conductances in the parallel and antiparallel states. Equation \eqref{eq:Itheta} gives
\begin{equation}
\mathrm{TMR}=\frac{2P_LP_R}{1-P_LP_R},\qquad
P_LP_R=\frac{\mathrm{TMR}}{2+\mathrm{TMR}} .
\label{eq:tmr}
\end{equation}
The model assumes equal, positive polarizations, $P_L=P_R=P$, which gives $P=$ 0.655.

The model junction has an assumed parallel resistance of 2000~$\Omega$ and an assumed bias of 0.02~V. With $G_0=(G_P+G_{AP})/2$, the current at $\theta=\pi/2$ is 7.00~$\mu$A, and the torque there is 9.41~meV. Equal polarizations make $Q(\pi)$ vanish, while $Q(0)$ is 18.8~meV, twice that torque.

The table compares operation at this fixed voltage with operation at a fixed current equal to the current at $\theta=\pi/2$.

\begin{center}
\begin{tabular}{ccc}
$\theta$ & $T_\parallel$ at fixed $V$ (meV) & $T_\parallel$ at fixed $I$ (meV)\\
\hline
$\pi/4$ & 6.66 & 5.11\\
$\pi/2$ & 9.41 & 9.41\\
$3\pi/4$ & 6.66 & 9.55
\end{tabular}
\end{center}

At fixed voltage the torque is symmetric about $\theta=\pi/2$. At fixed current, setting the derivative of \eqref{eq:lowbias} to zero gives
\begin{equation}
\cos\theta_{\max}=-P_LP_R,\qquad
T_{\max}=\frac{\hbar I}{2e}\,\frac{P_L}{\sqrt{1-P_L^2P_R^2}} .
\label{eq:max}
\end{equation}
For the model junction the maximum lies at 115 degrees and equals 10.4~meV.

Near the collinear states the fixed-current torque is linear in the deviation from alignment. The ratio of its slope magnitudes is
\begin{equation}
\frac{|dT_\parallel/d\theta|_{\theta=\pi}}{|dT_\parallel/d\theta|_{\theta=0}}
=\frac{1+P_LP_R}{1-P_LP_R}=1+\mathrm{TMR}.
\end{equation}
At the given magnetoresistance, the same current and the same small misalignment thus produce a torque 2.5 times larger near the antiparallel state than near the parallel one.